# Choosing the Truncation Threshold and Step Count in SP2 Density-Matrix Purification: a program that tests the result

```python
"""Second-order spectral projection (SP2) purification.

Result under test: X0 = (e_hi - H)/(e_hi - e_lo), followed by repeated use of
X^2 or 2X - X^2, converges to the projector P on the occupied levels of H.
The number of steps grows as log(bandwidth/gap), and truncation errors E_i
rotate the occupied subspace by at most sum_i |E_i|/(gap_i - |E_i|).
Symbols: h, l = images of HOMO and LUMO in X; gap = h - l (dimensionless);
n_occ = number of doubly occupied levels; energies are in hartree.
Frontier rule: square if h + l >= 1. Trace rule: square if Tr X > n_occ.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, eigvalsh

rng = np.random.default_rng(7)
TOL = 1e-10                       # target for max(1-h, l)


def poly(x, square):
    """Apply the selected polynomial to numbers (elementwise)."""
    return np.where(square, x * x, 2 * x - x * x)


def mat_poly(X, square):
    X2 = X @ X
    Y = X2 if square else 2 * X - X2
    return 0.5 * (Y + Y.T)


def norm2(A):
    """Spectral norm of a symmetric matrix."""
    return np.abs(eigvalsh(A)).max()


def ring(n, t1, t2, kappa, site):
    """Ring with alternating hopping, overlap = kappa * hopping."""
    hop = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        hop[i, j] = hop[j, i] = t1 if i % 2 == 0 else t2
    golden = (np.sqrt(5) - 1) / 2
    diag = site * np.cos(2 * np.pi * golden * np.arange(n))
    return np.diag(diag) - hop, np.eye(n) + kappa * hop


def ring_levels(cells, t1, t2, kappa):
    """Closed-form occupied and empty levels without site energies."""
    k = 2 * np.pi * np.arange(cells) / cells
    lam = np.abs(t1 + t2 * np.exp(1j * k))
    return -lam / (1 + kappa * lam), lam / (1 - kappa * lam)


def lower_bound(d):
    return np.log2((2 / 3) / d)


def upper_bound(d):
    """Proved frontier-rule bound on the steps to max(1-h, l) <= TOL."""
    g = np.sqrt(14) / 3
    first = 2 * max(0, int(np.ceil(np.log(0.2 / d) / np.log(1.4))))
    second = 2 * int(np.ceil(np.log((2 / 3) / 0.2) / np.log(g)))
    k = int(np.ceil(np.log2(np.log(1 / (2 * TOL)) / np.log(1.5))))
    return first + second + 2 * k


# --- the two polynomials follow from fixed points and one flat end ---------
x, a, b, c = sp.symbols("x a b c")
p = a * x**2 + b * x + c
for flat, expected in ((0, x**2), (1, 2 * x - x**2)):
    s = sp.solve([p.subs(x, 0), p.subs(x, 1) - 1,
                  sp.diff(p, x).subs(x, flat)], [a, b, c], dict=True)
    assert len(s) == 1 and sp.expand(p.subs(s[0]) - expected) == 0


# --- sign of trace error versus nearer trace -------------------------------
def sign_rule(v, n):
    return v.sum() > n


def nearer_rule(v, n):
    return abs((v * v).sum() - n) < abs((2 * v - v * v).sum() - n)


for _ in range(1000):
    v = rng.random(12)
    n = int(rng.integers(1, 12))
    assert sign_rule(v, n) == nearer_rule(v, n)
outside = {}
for name, rule in (("sign", sign_rule), ("nearer", nearer_rule)):
    v = np.array([1 + 1e-6, 0.0])
    for _ in range(10):
        v = poly(v, rule(v, 1))
    outside[name] = abs(v[0] - 1)
assert abs(outside["sign"] / np.expm1(1024 * np.log1p(1e-6)) - 1) < 1e-6
assert outside["nearer"] < 1e-11

# --- matrix example, trace rule --------------------------------------------
Ht, St = ring(40, 0.10, 0.08, 2.0, 0.0)
assert np.allclose(eigh(Ht, St, eigvals_only=True),
                   np.sort(np.concatenate(ring_levels(20, 0.10, 0.08, 2.0))),
                   atol=1e-12)
N, t1, t2, kappa, site = 300, 0.10, 0.08, 2.0, 0.01
n_occ = N // 2
H0, S0 = ring(N, t1, t2, kappa, site)
sw, sv = eigh(S0)
Z = (sv / np.sqrt(sw)) @ sv.T
H = Z @ H0 @ Z
H = 0.5 * (H + H.T)
e, V = eigh(H)
assert np.allclose(e, eigh(H0, S0, eigvals_only=True), atol=1e-12)
P = V[:, :n_occ] @ V[:, :n_occ].T
radius = np.abs(H).sum(axis=1) - np.abs(np.diag(H))
e_lo, e_hi = (np.diag(H) - radius).min(), (np.diag(H) + radius).max()
width = e_hi - e_lo
gap_e = e[n_occ] - e[n_occ - 1]
X0 = (e_hi * np.eye(N) - H) / width
h0, l0 = (e_hi - e[n_occ - 1]) / width, (e_hi - e[n_occ]) / width
print(f"ring: {N} sites, {n_occ} occupied levels")
print(f"hoppings {t1:.2f}, {t2:.2f}; site amplitude {site:.2f} hartree")
print(f"neighbour overlaps {kappa*t1:.2f}, {kappa*t2:.2f}")
print(f"lowest, highest level {e[0]:.5f}, {e[-1]:.5f} hartree")
print(f"HOMO, LUMO {e[n_occ-1]:.5f}, {e[n_occ]:.5f} hartree")
print(f"gap {gap_e:.5f}, Gershgorin width {width:.5f} hartree")
print(f"start: h {h0:.5f}, l {l0:.5f}, gap/width {h0-l0:.5f}")

X, h, l, word, step = X0.copy(), h0, l0, "", 0
while True:
    if step % 3 == 0:
        print(f"trace rule step {step:2d}: Tr X - n_occ "
              f"{np.trace(X)-n_occ:10.2e}, h {h:.5f}, l {l:.5f}")
    if step == 6:
        w = eigvalsh(X)
        assert abs(w[-n_occ] - h) < 1e-11 and abs(w[-n_occ - 1] - l) < 1e-11
    if np.trace(X) - np.sum(X * X) < 1e-9:
        break
    square = np.trace(X) > n_occ
    word += "S" if square else "D"
    X, h, l = mat_poly(X, square), float(poly(h, square)), float(poly(l, square))
    step += 1
    assert step < 100
trace_error = norm2(X - P)
assert trace_error < 2e-9
print(f"sequence (S: X^2, D: 2X-X^2) {word}")
print(f"trace rule: {step} steps, |X-P| = {trace_error:.1e}")

# --- two-step gap growth and final quadratic convergence -------------------
for d in (0.01, 0.2, 0.5, 2 / 3):
    m = np.linspace(d / 2, 1 - d / 2, 8001)
    hh, ll = m + d / 2, m - d / 2
    for _ in range(2):
        sq = hh + ll >= 1
        hh, ll = poly(hh, sq), poly(ll, sq)
    growth = ((hh - ll) / d).min()
    assert np.sqrt(2 - d * d) - 1e-9 <= growth < 1.002 * np.sqrt(2 - d * d)
    print(f"gap {d:.3f}: least two-step growth {growth:.4f}, "
          f"formula {np.sqrt(2-d*d):.4f}")
ra, rb = rng.random(100000), rng.random(100000)
keep = ra + rb < 1
hh, ll = 1 - ra[keep], rb[keep]
E0 = 1 - hh + ll
for _ in range(2):
    sq = hh + ll >= 1
    hh, ll = poly(hh, sq), poly(ll, sq)
assert np.all(1 - hh + ll <= 2 * E0**2 + 1e-14)

# --- iteration counts for an ensemble of gap positions ---------------------
mean_phase1 = {}
sum_limit = 2 / (1 - 3 / np.sqrt(14))
for d in (1e-4, 1e-6, 1e-8):
    mid = d / 2 + (1 - d) * rng.random(20000)
    hh, ll = mid + d / 2, mid - d / 2
    phase1, total, weight = np.zeros(20000), np.zeros(20000), np.zeros(20000)
    for _ in range(400):
        open_gap = hh - ll < 2 / 3
        todo = np.maximum(1 - hh, ll) > TOL
        if not todo.any():
            break
        phase1 += open_gap
        total += todo
        weight += np.where(open_gap, d / (hh - ll), 0)
        sq = hh + ll >= 1
        hh, ll = (np.where(todo, poly(hh, sq), hh),
                  np.where(todo, poly(ll, sq), ll))
    assert not todo.any()
    assert phase1.min() >= lower_bound(d) and total.max() <= upper_bound(d)
    assert weight.max() <= sum_limit
    mean_phase1[d] = phase1.mean()
    print(f"gap/width {d:.0e}: steps mean {total.mean():.1f}, "
          f"max {total.max():.0f}, bound {upper_bound(d)}")
print(f"largest sum of gap_0/gap_i {weight.max():.2f}, limit {sum_limit:.2f}")

orbit, logs = rng.random(20000), []
for i in range(300):
    if i >= 100:
        logs.append(np.log(2 * np.maximum(orbit, 1 - orbit)).mean())
    orbit = poly(orbit, orbit >= 0.5)
lam = np.mean(logs)
slope = (mean_phase1[1e-8] - mean_phase1[1e-4]) / np.log(1e4)
assert abs(slope * lam - 1) < 0.02
print(f"mean log growth per step {lam:.4f}; steps/decade from it "
      f"{np.log(10)/lam:.2f}")
print(f"steps/decade counted, frontier rule {slope*np.log(10):.2f}")


# --- trace rule on spectra -------------------------------------------------
def trace_count(occ, emp, done):
    """Steps of the trace rule; occ, emp are eigenvalues of X."""
    for count in range(500):
        if done(occ.min(), emp.max()):
            return count
        sq = emp.sum() > (1 - occ).sum()
        occ, emp = poly(occ, sq), poly(emp, sq)
    raise AssertionError("trace rule did not converge")


levels = (np.arange(400) + 0.5) / 400
means = []
for d in (1e-5, 1e-9):
    counts = []
    for j in range(40, 360, 8):
        cut = j / 400
        occ = np.append(levels[levels > cut], cut + d / 2)
        emp = np.append(levels[levels < cut], cut - d / 2)
        counts.append(trace_count(occ, emp, lambda u, v: u - v >= 2 / 3))
    means.append(np.mean(counts))
trace_slope = (means[1] - means[0]) / np.log(1e4)
assert abs(trace_slope * lam - 1) < 0.08
print(f"steps/decade counted, trace rule {trace_slope*np.log(10):.2f}")

for r in (0.2, 0.02, 0.002, 0.0002):
    eo, ev = ring_levels(20000, 0.1, 0.1 * (1 - r), 2.0)
    W = ev.max() - eo.min()
    d = (ev.min() - eo.max()) / W
    cnt = trace_count((ev.max() - eo) / W, (ev.max() - ev) / W,
                      lambda u, v: max(1 - u, v) <= TOL)
    assert lower_bound(d) <= cnt <= upper_bound(d)
    print(f"long ring, width/gap {1/d:9.1f}: {cnt} trace-rule steps")


def odds_ratio(u, v):
    return u * (1 - v) / (v * (1 - u))


pair = np.sort(rng.uniform(0.01, 0.99, (20000, 2)), axis=1)
pair = pair[pair[:, 1] - pair[:, 0] > 1e-4]
for sq in (True, False):
    q = poly(pair, sq)
    assert np.all(odds_ratio(q[:, 1], q[:, 0])
                  > odds_ratio(pair[:, 1], pair[:, 0]))
skew = np.array([0.3] + [0.2] * 10)
new = poly(skew, sign_rule(skew, 1))
assert new[0] - new[1] < skew[0] - skew[1]
print(f"skewed case: gap {skew[0]-skew[1]:.3f} -> {new[0]-new[1]:.3f}, "
      f"odds ratio {odds_ratio(*skew[:2]):.3f} -> {odds_ratio(*new[:2]):.3f}")

# --- fixed polynomial sequence from the frontier values --------------------
sequence, gaps, h, l = [], [h0 - l0], h0, l0
while max(1 - h, l) > TOL:
    square = h + l >= 1
    sequence.append(square)
    h, l = float(poly(h, square)), float(poly(l, square))
    gaps.append(h - l)
print(f"frontier rule on the ring: {len(sequence)} steps")

# one perturbation coupling HOMO and LUMO, placed at a chosen step
eps = 1e-6
vh, vl = V[:, n_occ - 1], V[:, n_occ]
couple = eps * (np.outer(vh, vl) + np.outer(vl, vh))
for where in (0, 4, 8):
    X = X0.copy()
    for i, square in enumerate(sequence):
        if i == where:
            X = X + couple
        X = mat_poly(X, square)
    rot = norm2(X - P)
    assert abs(rot * gaps[where] / eps - 1) < 2e-3
    print(f"error {eps:.0e} at step {where}: final {rot:.3e}, "
          f"error/gap {eps/gaps[where]:.3e}")


# --- truncation of matrix elements -----------------------------------------
def truncated_run(drop):
    Y, bound, naive, fill = X0.copy(), 0.0, 0.0, 0.0
    for i in range(len(sequence) + 1):
        if i:
            Y = mat_poly(Y, sequence[i - 1])
        w = eigvalsh(Y)
        gap = w[-n_occ] - w[-n_occ - 1]
        T = drop(Y, gap)
        err = norm2(T - Y)
        assert err < gap
        bound += err / (gap - err)
        naive = 2 * naive + err
        fill = max(fill, np.count_nonzero(T) / N**2)
        Y = T
    w, U = eigh(Y)
    Pt = U[:, -n_occ:] @ U[:, -n_occ:].T
    ideal = np.r_[np.zeros(N - n_occ), np.ones(n_occ)]
    rotation, occupation = norm2(Pt - P), np.abs(w - ideal).max()
    assert rotation <= bound + 1e-12
    lost = 0.5 * np.sum((Pt - P)**2)
    dE = 2 * np.sum((Pt - P) * H)
    assert 2 * gap_e * lost - 1e-11 <= dE <= 2 * (e[-1] - e[0]) * lost + 1e-11
    raw = 2 * np.sum((Y - P) * H)
    return rotation, bound, naive, occupation, raw, dE, fill


def report(label, r):
    print(f"{label}: rotation {r[0]:.2e}, bound {r[1]:.2e}, "
          f"naive {r[2]:.1e}")
    print(f"  occupation error {r[3]:.1e}, filling {100*r[6]:.1f} %")
    print(f"  energy error raw {r[4]:.1e}, projector {r[5]:.1e} hartree")


for tau in (1e-4, 1e-5, 1e-6):
    report(f"threshold {tau:.0e}",
           truncated_run(lambda Y, gap: np.where(np.abs(Y) < tau, 0.0, Y)))

budget = 1e-3
share = budget / (len(sequence) + 1)


def controlled(Y, gap):
    """Drop small elements within a Frobenius allowance set by the gap."""
    allowance = share * gap / (1 + share)
    size = np.sort(np.abs(Y).ravel())
    k = np.searchsorted(np.cumsum(size**2), allowance**2)
    return np.where(np.abs(Y) < size[min(k, size.size - 1)], 0.0, Y)


result = truncated_run(controlled)
assert result[0] <= budget and result[1] <= budget * (1 + 1e-9)
report(f"gap-controlled, budget {budget:.0e}", result)
print(f"occupation 1+1e-6 after 10 steps: error {outside['sign']:.2e} "
      f"(sign), {outside['nearer']:.1e} (nearer)")
print("all tests passed")
```

Running it gives:

```
ring: 300 sites, 150 occupied levels
hoppings 0.10, 0.08; site amplitude 0.01 hartree
neighbour overlaps 0.20, 0.16
lowest, highest level -0.13251, 0.28160 hartree
HOMO, LUMO -0.01918, 0.02084 hartree
gap 0.04001, Gershgorin width 0.51168 hartree
start: h 0.61102, l 0.53282, gap/width 0.07820
trace rule step  0: Tr X - n_occ   7.25e-01, h 0.61102, l 0.53282
trace rule step  3: Tr X - n_occ   3.51e+01, h 0.84579, l 0.73703
trace rule step  6: Tr X - n_occ   7.57e+00, h 0.76160, l 0.50308
trace rule step  9: Tr X - n_occ  -3.66e+00, h 0.67836, l 0.19548
trace rule step 12: Tr X - n_occ   2.13e+00, h 0.96150, l 0.23338
trace rule step 15: Tr X - n_occ  -1.19e-02, h 0.98863, l 0.01123
trace rule step 18: Tr X - n_occ  -2.24e-03, h 0.99948, l 0.00000
trace rule step 21: Tr X - n_occ   3.13e-13, h 1.00000, l 0.00000
sequence (S: X^2, D: 2X-X^2) SDDSSDSDSDSDSDSDSSDSD
trace rule: 21 steps, |X-P| = 4.9e-13
gap 0.010: least two-step growth 1.4143, formula 1.4142
gap 0.200: least two-step growth 1.4000, formula 1.4000
gap 0.500: least two-step growth 1.3229, formula 1.3229
gap 0.667: least two-step growth 1.2472, formula 1.2472
gap/width 1e-04: steps mean 51.4, max 54, bound 70
gap/width 1e-06: steps mean 73.4, max 76, bound 98
gap/width 1e-08: steps mean 95.2, max 98, bound 124
largest sum of gap_0/gap_i 5.72, limit 10.09
mean log growth per step 0.2098; steps/decade from it 10.98
steps/decade counted, frontier rule 10.97
steps/decade counted, trace rule 10.97
long ring, width/gap      10.3: 19 trace-rule steps
long ring, width/gap     117.4: 31 trace-rule steps
long ring, width/gap    1188.8: 43 trace-rule steps
long ring, width/gap   11903.1: 53 trace-rule steps
skewed case: gap 0.100 -> 0.050, odds ratio 1.714 -> 2.374
frontier rule on the ring: 22 steps
error 1e-06 at step 0: final 1.279e-05, error/gap 1.279e-05
error 1e-06 at step 4: final 5.458e-06, error/gap 5.458e-06
error 1e-06 at step 8: final 2.452e-06, error/gap 2.452e-06
threshold 1e-04: rotation 2.19e-03, bound 2.01e-02, naive 9.7e+02
  occupation error 7.3e-04, filling 26.0 %
  energy error raw -3.7e-07, projector 1.1e-05 hartree
threshold 1e-05: rotation 3.01e-04, bound 2.14e-03, naive 1.6e+02
  occupation error 8.4e-05, filling 35.5 %
  energy error raw 1.8e-07, projector 1.3e-07 hartree
threshold 1e-06: rotation 3.41e-05, bound 2.09e-04, naive 1.1e+01
  occupation error 9.3e-06, filling 50.7 %
  energy error raw 1.8e-09, projector 1.6e-09 hartree
gap-controlled, budget 1e-03: rotation 3.22e-05, bound 1.47e-04, naive 4.3e+00
  occupation error 7.9e-06, filling 50.9 %
  energy error raw 1.9e-09, projector 1.5e-09 hartree
occupation 1+1e-6 after 10 steps: error 1.02e-03 (sign), 0.0e+00 (nearer)
all tests passed
```
